## Pulse time with incomplete barrier removal

**Premises.** A uniform unit magnetization $\mathbf m$ precesses without damping. During the pulse the in-plane field $H>0$ along $x$ and the residual perpendicular anisotropy field $H_p$ are constant, so $\mathbf H_{\rm eff}=H\hat{\mathbf x}+H_pm_z\hat{\mathbf z}$ and
$$\dot{\mathbf m}=-\gamma\mu_0\,\mathbf m\times\mathbf H_{\rm eff},\qquad \gamma>0,\qquad \mathbf m(0)=\hat{\mathbf z}.$$

**Dimensional analysis.** The rates $\omega=\gamma\mu_0H$ and $\gamma\mu_0H_p$ fix the motion, so the pole-to-pole time obeys $\omega t=f(H_p/H)$. Scaling both fields by $\lambda$ scales $t$ by $1/\lambda$. At fixed fields, $t\propto1/\gamma$.

**The function $f$.** Energy conservation keeps $Hm_x+\tfrac12H_pm_z^2$ at its initial value $\tfrac12H_p$. With $m_z=\cos\theta$ and $k=|H_p|/(2H)$, this gives $|m_x|=k\sin^2\theta$. Normalization fixes $m_y^2$, and $\dot m_z=\omega m_y$ then yields
$$\dot\theta=\omega\sqrt{1-k^2\sin^2\theta},\qquad t=\frac{2K(k)}{\gamma\mu_0H}\quad(k<1),$$
where $K(k)=\int_0^{\pi/2}d\theta\,(1-k^2\sin^2\theta)^{-1/2}$ has modulus $k$. The sign of $H_p$ drops out.

### Limits

**Large $H$ or small $|H_p|$ ($k\to0$).** Expanding the integrand to order $k^2$ and using the mean $\tfrac12$ of $\sin^2\theta$ gives
$$t\simeq\frac{\pi}{\gamma\mu_0H}\left(1+\frac{H_p^2}{16H^2}\right).$$

**Threshold ($k\to1^-$).** Let $q=\sqrt{1-k^2}$. Substituting $x=\cot\theta$ gives
$$K=\int_0^\infty\!\frac{dx}{\sqrt{(1+x^2)(x^2+q^2)}}=2\int_0^{\sqrt q}\!\frac{dx}{\sqrt{(1+x^2)(x^2+q^2)}},$$
because $x\to q/x$ exchanges the ranges on either side of $\sqrt q$. Expand $(1+x^2)^{-1/2}=1-\tfrac12x^2+\tfrac38x^4-\dots$ and integrate. To order $q^2$, the three terms contribute, with $L=\ln(4/q)$,
$$\left(L+\tfrac q2-\tfrac{3q^2}{16}\right)+\left(-\tfrac q2-\tfrac{q^2}{4}+\tfrac{q^2}{4}L\right)+\tfrac{3q^2}{16}.$$
Hence
$$K\simeq L+\frac{q^2}{4}(L-1).$$
At fixed $H_p$, set $H=\tfrac12|H_p|(1+\delta)$. Then $q^2\simeq2\delta$ and $t\simeq2\ln(8/\delta)/(\gamma\mu_0|H_p|)$ as $\delta\to0^+$.

**Small $H$ or large $|H_p|$ ($k>1$).** The angle turns back at $\sin\theta=1/k$, so the opposite pole is not reached. Substituting $\sin\theta=\sin\varphi/k$ gives the return time to the initial pole:
$$t_{\rm ret}=\frac{2K(1/k)}{k\omega}\simeq\frac{2\pi}{\gamma\mu_0|H_p|}\left(1+\frac{H^2}{H_p^2}\right)\quad(k\to\infty).$$

### Crossovers

Switching ends at $H=|H_p|/2$. Below $k=1$, define the crossover by equating the two approximations $\tfrac{\pi}{2}(1+k^2/4)$ and $\ln(4/q)$. Their difference is monotonic in $k^2$, since $1/[2(1-k^2)]>\pi/8$, so the root is unique: $k_\times$ = 0.743, or $H_\times/|H_p|$ = 0.673. There both lie below $K$ by 6.0 %.

### Near-threshold pulse

Take $k$ = 0.99, an assumed $\mu_0H$ = 100 mT and an assumed $g$ = 2 in $\gamma=g\mu_B/\hbar$. Then $\mu_0|H_p|$ = 198 mT.

| Expression for $K$ | $K$ | $t$ (ns) |
|---|---:|---:|
| $\pi/2$ (barrier removed) | 1.5708 | 0.17862 |
| $L$ | 3.3448 | 0.38035 |
| $L+q^2(L-1)/4$ | 3.3565 | 0.38167 |
| full integral | 3.3566 | 0.38169 |

The residual anisotropy lengthens the pulse by a factor 2.14. At fixed $H$, the sensitivity $\partial\ln t/\partial\ln|H_p|=(k/K)\,dK/dk$ is 14.4. At fixed $H_p$, the prefactor $1/H$ adds to it, so $\partial\ln t/\partial\ln H$ = −15.4.